# Occupation of a degenerate level and the two freeze-out laws: Mg acceptors in GaN

## The claim

**Student:** A defect level is one energy. Why should its occupation differ from the Fermi function?

**Lecturer:** Because a charge state can have several microstates. Let a site be *filled* when it holds the last electron and *empty* when it does not, with $g_1$ and $g_0$ microstates respectively. Let $E_t$ be the lowest energy of the filled site minus that of the empty site. With Fermi level $E_F$, temperature $T$ and Boltzmann constant $k$, the claim is

$$f=\frac{1}{1+\dfrac{g_0}{g_1}\,e^{(E_t-E_F)/kT}} .$$

For an acceptor such as Mg, filled means negatively charged, and empty means neutral with one bound hole. I take $g_1=1$ and $g_0=g_a$, and place the level at $E_t=E_v+E_a$, where $E_v$ is the valence band edge.

**Student:** And the freeze-out laws?

**Lecturer:** Let $N_a$ acceptors per volume be compensated by $N_d<N_a$ donors, all ionised, and let $N_v$ be the effective density of states of the valence band. The hole density $p$ has two limits:

$$p=\sqrt{\frac{N_vN_a}{g_a}}\;e^{-E_a/2kT}\qquad (N_d\ll p\ll N_a),$$

$$p=\frac{N_v\,(N_a-N_d)}{g_a N_d}\;e^{-E_a/kT}\qquad (p\ll N_d,\; p\ll N_a-N_d).$$

For donors with $g_1/g_0=2$, a level at $E_c-E_d$ below the conduction band edge $E_c$, and ionised compensating acceptors, $N_a<N_d$, the electron density $n$ obeys

$$n=\sqrt{\frac{N_cN_d}{2}}\;e^{-E_d/2kT}\qquad (N_a\ll n\ll N_d),$$

$$n=\frac{N_c\,(N_d-N_a)}{2N_a}\;e^{-E_d/kT}\qquad (n\ll N_a,\; n\ll N_d-N_a).$$

Here $N_c$ is the effective density of states of the conduction band.

## First derivation: one site in contact with a reservoir

**Student:** Start with $f$. Where does the degeneracy enter?

**Lecturer:** In the count of microstates. The site exchanges energy and electrons with the crystal, so a microstate with energy $\varepsilon$ and $\nu$ extra electrons has the Gibbs weight $e^{-(\varepsilon-\nu E_F)/kT}$. Summing over the microstates of each charge state gives

$$W_0=g_0e^{-\varepsilon_0/kT},\qquad W_1=g_1e^{-(\varepsilon_1-E_F)/kT}.$$

The filled fraction is $W_1/(W_0+W_1)$. Dividing by $W_1$ and writing $E_t=\varepsilon_1-\varepsilon_0$ gives the claimed $f$.

**Student:** If the bound hole has $g_a$ states, why not treat them as $g_a$ independent levels?

**Lecturer:** Independent levels would allow several holes on the same site. Write $y=e^{(E_t-E_F)/kT}$. Independent hole states, $g_a$ in number, have the weight sum $(1+y)^{g_a}$ and a mean of $g_ay/(1+y)$ holes. Our premise excludes a second hole, so the sum is $1+g_ay$ and the mean is $g_ay/(1+g_ay)$. The degeneracy therefore multiplies the exponential, not the occupation.

**Student:** Then I could hide it in the energy.

**Lecturer:** You can, if the shifted energy is allowed to depend on temperature. The site is half filled at

$$E_F=E_t+kT\ln\frac{g_0}{g_1}.$$

For our model I assume $g_a=$ 4. At 300 K the half-filling point then lies 35.8 meV above $E_t$.

**Student:** You still have an unknown $E_F$. What fixes it?

**Lecturer:** Charge neutrality. For a parabolic band with $p\ll N_v$, Boltzmann statistics gives

$$p=N_ve^{-(E_F-E_v)/kT},\qquad N_v=2\left(\frac{2\pi m_hkT}{h^2}\right)^{3/2},$$

where $m_h$ is the hole mass, $h$ is Planck's constant and the factor 2 is the assumed band degeneracy. Use the first relation to eliminate the Fermi level:

$$g_ae^{(E_t-E_F)/kT}=g_ae^{E_a/kT}\frac{p}{N_v}=\frac pK,\qquad K=\frac{N_v}{g_a}e^{-E_a/kT}.$$

So $f=K/(K+p)$. With conduction electrons left out, positive charge $p+N_d$ balances negative charge $N_af$:

$$p+N_d=\frac{N_aK}{K+p}.$$

Multiplying out and collecting the terms in $K$,

$$\frac{p\,(p+N_d)}{N_a-N_d-p}=K .$$

The positive root, written without a difference of nearly equal terms, is

$$p=\frac{K(N_a-N_d)}{B+\sqrt{B^2+K(N_a-N_d)}},\qquad B=\frac{N_d+K}{2}.$$

**Student:** Now take the limits without dropping terms at will.

**Lecturer:** If $p\gg N_d$, the factor $p+N_d$ becomes $p$. If also $p\ll N_a$, then $N_d\ll N_a$ as well, and the denominator becomes $N_a$. What remains is $p^2=KN_a$, the half-slope law.

If instead $p\ll N_d$, the factor $p+N_d$ becomes $N_d$. With $p\ll N_a-N_d$ the denominator becomes $N_a-N_d$. What remains is $p=K(N_a-N_d)/N_d$, the full-slope law.

**Student:** The donor formulas came without proof.

**Lecturer:** Repeat the steps with $n=N_ce^{-(E_c-E_F)/kT}$ and $E_t=E_c-E_d$. The ionised donors are the empty ones, so

$$n+N_a=N_d(1-f)=\frac{N_d}{1+2e^{(E_F-E_t)/kT}}.$$

The exponential equals $(n/N_c)e^{E_d/kT}$. Hence

$$\frac{n\,(n+N_a)}{N_d-N_a-n}=\frac{N_c}{2}e^{-E_d/kT}.$$

For $N_a\ll n\ll N_d$ the left side is $n^2/N_d$. For $n\ll N_a$ and $n\ll N_d-N_a$ it is $nN_a/(N_d-N_a)$. Solving for $n$ gives the two donor laws.

## Second derivation: counting in a closed sample

**Student:** That all hangs on the Gibbs weight and a Fermi level. Can you get there without either?

**Lecturer:** Yes. Close the sample and count arrangements of a fixed number of holes. A volume $V$ contains $A=N_aV$ acceptors and $D=N_dV$ donors. Begin with all acceptors neutral, which gives $A$ holes. The $D$ electrons released by the donors remove $D$ of them. The number left is

$$M=A-D .$$

Let $m$ of these holes be bound and $M-m$ be free in the valence band.

**Student:** What is the statistical weight of a given $m$?

**Lecturer:** It has three factors. There are $\binom Am$ ways to choose the neutral acceptors, with $g_a^m$ internal states. With a hole at the band edge as the energy zero, the bound holes contribute the Boltzmann factor $e^{mE_a/kT}$. A single free hole has the partition function

$$\frac{2V}{h^3}\int e^{-q^2/2m_hkT}\,d^3q=N_vV,$$

where the integral runs over all momenta, of magnitude $q$. For a dilute gas of identical holes this enters as a power divided by a factorial. Together,

$$w_m=\binom Am g_a^m e^{mE_a/kT}\frac{(N_vV)^{M-m}}{(M-m)!}.$$

Now bind one more hole and compare:

$$\frac{w_{m+1}}{w_m}=\frac{(A-m)(M-m)}{(m+1)\,KV},\qquad K=\frac{N_v}{g_a}e^{-E_a/kT}.$$

This ratio falls as $m$ rises, so the weights have a single peak, located where the ratio passes through 1. For large $m$ we replace $m+1$ by $m$ and find

$$(A-m)(M-m)=mKV .$$

**Student:** I see no hole density there yet.

**Lecturer:** Read off the numbers. The free holes are $M-m=pV$. The charged acceptors are $A-m=D+(M-m)=(N_d+p)V$. The neutral acceptors are $m=(N_a-N_d-p)V$. Substitution gives

$$\frac{p\,(p+N_d)}{N_a-N_d-p}=K .$$

Neutrality entered through the hole count, and no Fermi level was needed.

For $N_d\ll p\ll N_a$, the two factors on top are both $p$ and the denominator is $N_a$, so $p=\sqrt{KN_a}$. For $p$ far below both $N_d$ and $N_a-N_d$, the equation is linear and $p=K(N_a-N_d)/N_d$. Inserting $K$ gives both freeze-out laws.

**Student:** You used the largest weight. A measured density is a mean.

**Lecturer:** Look at the width of the peak. Near it, one more bound hole changes the logarithm of the ratio by about

$$-\left(\frac1{A-m}+\frac1{M-m}+\frac1m\right).$$

At fixed concentrations each term is proportional to $1/V$. The variance of $m$ is then proportional to $V$, and the relative width to $V^{-1/2}$. In a large sample the mean density and the peak density coincide.

For a small test case, assume 100 acceptors, 10 donors and $KV=$ 20. The peak condition gives 30.0 free holes. The full sum over $m$ gives a mean of 29.9, within one percent of that value.

**Student:** Your first result was $f(E_F)$. This route has no $E_F$, so it has not proved that result.

**Lecturer:** Then we derive $E_F$ from the free energy. Let $Z_M=\sum_mw_m$. Multiplying $w_m$ by $M-m$ cancels one factor of $(M-m)!$ and leaves $N_vV$ times the weight for $M-1$ holes. Therefore the mean number of free holes is

$$\langle M-m\rangle=N_vV\,\frac{Z_{M-1}}{Z_M}.$$

Adding a hole removes an electron, which changes the free energy by $-E_F$. A hole at the band edge has energy $-E_v$, so

$$-E_F=-E_v-kT\ln\frac{Z_M}{Z_{M-1}}=-E_v+kT\ln\frac p{N_v}.$$

The peak condition gives the ratio of neutral to charged acceptors:

$$\frac m{A-m}=\frac pK=g_a\frac p{N_v}e^{E_a/kT}=g_ae^{(E_t-E_F)/kT}.$$

Since $f=(A-m)/A$, this is the claimed occupation with $g_0/g_1=g_a$. If a charged site has $g_1$ states instead of one, the count contains $g_0^mg_1^{A-m}$. The ratio $g_0/g_1$ then replaces $g_a$.

**Student:** And for donors?

**Lecturer:** Now $m$ counts electrons bound to $N_dV$ donors, and $M=(N_d-N_a)V$ counts all electrons shared by the donors and the conduction band. Replace $N_v$ by $N_c$, $E_a$ by $E_d$, and $g_a$ by $g_1/g_0=2$. The peak condition becomes

$$\frac{n\,(n+N_a)}{N_d-N_a-n}=\frac{N_c}{2}e^{-E_d/kT},$$

whose two limits are the donor laws. Adding an electron gives $E_F=E_c+kT\ln(n/N_c)$. The ratio of filled to empty donors is therefore $(g_1/g_0)e^{(E_F-E_t)/kT}$, which is again the claimed $f$.

## Numbers for a compensated model

**Student:** Which law applies to Mg in GaN?

**Lecturer:** The densities decide, so we need a model. I assume $E_a=$ 0.2 eV and $m_h=$ 1.5 free-electron masses. Take 10¹⁹ acceptors per cm³. One sample has 10¹⁸ donors per cm³ and the other has 10¹⁵. All densities in the table are in cm⁻³.

| Donors | $T$ (K) | $p$ from the root | Half-slope law | Full-slope law |
|---|---|---|---|---|
| 10¹⁸ | 300 | 4.32 × 10¹⁶ | 2.24 × 10¹⁷ | 4.53 × 10¹⁶ |
| 10¹⁵ | 300 | 2.21 × 10¹⁷ | 2.24 × 10¹⁷ | 5.03 × 10¹⁹ |
| 10¹⁸ | 100 | 1.66 × 10⁹ | 4.30 × 10¹³ | 1.66 × 10⁹ |
| 10¹⁵ | 100 | 1.84 × 10¹² | 4.30 × 10¹³ | 1.85 × 10¹² |

At 300 K the first sample is close to the full-slope law and the second to the half-slope law. At 100 K both follow the full-slope law.

**Student:** So the second sample changes its law on cooling?

**Lecturer:** Yes. As $T$ falls to zero, $K$ and hence $p$ fall to zero, so $p$ drops below any fixed nonzero $N_d$. Set $p=N_d$ in the density equation to locate the crossover:

$$K=\frac{2N_d^2}{N_a-2N_d}.$$

For the second sample this occurs at 139 K.

**Student:** What slope would I see between the limits?

**Lecturer:** Take the logarithm of the density equation and differentiate:

$$s=\frac{d\ln p}{d\ln K}=\left[1+\frac p{p+N_d}+\frac p{N_a-N_d-p}\right]^{-1}.$$

For $p\ll N_a-N_d$, this runs from 1 when $p\ll N_d$ to 1/2 when $p\gg N_d$. Because $N_v\propto T^{3/2}$,

$$-\frac{d\ln p}{d(1/kT)}=s\left(E_a+\frac32kT\right).$$

At 300 K the slopes are 0.228 eV for the first sample and 0.118 eV for the second, although both have the same $E_a$.

**Student:** You left out conduction electrons. Is that safe here?

**Lecturer:** Check it at 300 K with the compiled gap of wurtzite GaN, $E_g=$ 3.44 eV (listed by Wing, 2021). For a parabolic conduction band with an assumed mass of 0.2 free-electron masses, multiplying the two Boltzmann densities gives

$$n=\frac{N_cN_v}{p}e^{-E_g/kT}.$$

In the first sample $n$ is 3.89 × 10⁻³⁷ cm⁻³, far below $p$. At 100 K the omission of conduction electrons is a premise of the model.

## What each route assumes

**Student:** If both routes reach the same equation, did they use the same assumptions?

**Lecturer:** They share these:

- Each site has two charge states, no excited states that count, and no interaction with other sites beyond overall neutrality.
- $E_t$ keeps a fixed distance from its band edge.
- The compensating impurities are fully ionised.
- For the freeze-out laws, the band is parabolic and its carriers are dilute.

The first route also assumes:

- A reservoir sets $T$ and $E_F$, and the Gibbs weights apply.
- Neutrality is imposed as a separate equation.
- Its derivation of $f$ needs neither a dilute band nor a parabolic one. Those premises enter with the relation between $p$ and $E_F$.

The second route also assumes:

- The sample is closed to particles and in thermal equilibrium at $T$, so canonical weights apply.
- The sample is large enough for the peak to represent the mean.
- The carriers are dilute from the start, so its proof of $f$ carries that condition too.

**Student:** So the first proof of $f$ covers more cases, while the second obtains the density before any Fermi level is defined.

**Lecturer:** Yes. In both, $g_a$ enters through $K$: the half-slope density varies as $g_a^{-1/2}$, and the full-slope density as $g_a^{-1}$.